# Closed Shells on a Sphere and Ring Currents in C60 and Its Hexaanion: test program

```python
"""
Result under test (Hartree atomic units, electron charge -1):
 Sphere of radius R with full shells l = 0..N, n = 2(N+1)^2 electrons:
   chi = -n R^2/6, and uniform interior shielding sigma = n alpha^2/(3R).
 Hueckel-London cage with equal bonds d, bond midpoints at distance h:
   chi_dia = E_pi d^2 h^2/12 (gauge origin at the cage centre),
   sigma(centre) = -2 alpha^2 chi/(R h^2).
 chi = -d2E/dB2 (magnetizability), alpha = fine-structure constant,
 t = hopping strength, E_pi = total pi energy with site energy zero.
"""
import itertools
from math import factorial, pi, sqrt, tan, log2
import numpy as np
from scipy import constants
from scipy.special import lpmv

alpha2 = constants.fine_structure**2
chi_si = constants.physical_constants["atomic unit of magnetizability"][0]
d, t = 2.70, 0.100

# ---------------- geometry of the truncated icosahedron ----------------
g = (1 + sqrt(5)) / 2
points = set()
for base in [(0, 1, 3*g), (1, 2 + g, 2*g), (g, 2, 2*g + 1)]:
    for signs in itertools.product([1, -1], repeat=3):
        v = [s*c + 0.0 for s, c in zip(signs, base)]
        for k in range(3):
            points.add(tuple(round(v[(k + q) % 3], 12) + 0.0 for q in range(3)))
pos = np.array(sorted(points)) * d / 2
assert len(pos) == 60
dist = np.linalg.norm(pos[:, None] - pos[None], axis=2)
bonded = np.abs(dist - d) < 1e-6
assert np.all(bonded.sum(axis=1) == 3)
R = np.linalg.norm(pos[0])
h = sqrt(R**2 - d**2/4)


def trace_face(u, v):
    """Follow left turns, seen from outside, until the face closes."""
    face = [u]
    while v != face[0]:
        face.append(v)
        for w in np.flatnonzero(bonded[v]):
            turn = np.cross(pos[v] - pos[u], pos[w] - pos[v]) @ pos[v]
            if w != u and turn > 0:
                u, v = v, int(w)
                break
        else:
            raise RuntimeError("face tracing failed")
    return face


faces = {}
for i, j in np.argwhere(bonded):
    f = trace_face(int(i), int(j))
    faces[frozenset(f)] = f
pentagons = [f for f in faces.values() if len(f) == 5]
hexagons = [f for f in faces.values() if len(f) == 6]
assert len(pentagons) == 12 and len(hexagons) == 20

# ---------------- electrons on the sphere ----------------
x, wx = np.polynomial.legendre.leggauss(48)
sin_t = np.sqrt(1 - x**2)
LMAX = 10


def sphere_states(B):
    """All (energy, m, theta function) from diagonalization in the field."""
    states = []
    for m in range(-LMAX, LMAX + 1):
        a = abs(m)
        ls = np.arange(a, LMAX + 1)
        basis = np.array([sqrt((2*l + 1)/2 * factorial(l - a)/factorial(l + a))
                          * lpmv(a, l, x) for l in ls])
        s2 = (basis * wx * sin_t**2) @ basis.T
        ham = np.diag(ls*(ls + 1)/(2*R**2) + B*m/2) + B**2*R**2/8*s2
        e, c = np.linalg.eigh(ham)
        states += [(e[k], m, c[:, k] @ basis) for k in range(len(ls))]
    return sorted(states, key=lambda s: s[0])


def filled_energy(states, n):
    return 2*sum(s[0] for s in states[:n//2])


Bs = 1e-3
plus, zero, minus = sphere_states(Bs), sphere_states(0.0), sphere_states(-Bs)
for N in range(5):
    n = 2*(N + 1)**2
    ep, e0, em = [filled_energy(s, n) for s in (plus, zero, minus)]
    assert abs(-(ep - 2*e0 + em)/Bs**2 / (-n*R**2/6) - 1) < 1e-3
    assert abs(ep - em)/(2*Bs) < 1e-8      # E(B) = E(-B), as for any filling
# four paired electrons leave l = 1 open: a permanent moment appears
open_moment = -(filled_energy(plus, 4) - filled_energy(zero, 4))/Bs
assert abs(open_moment - 1) < 0.03         # remainder is the B^2 term

n50 = 50
K = np.zeros_like(x)
for _, m, f in plus[:n50//2]:
    K -= 2*f**2/(2*pi*R**2)*(m/(R*sin_t) + Bs*R*sin_t/2)
K_formula = -n50*Bs*sin_t/(8*pi*R)
assert np.max(np.abs(K - K_formula)) < 1e-3*np.max(np.abs(K_formula))

nphi = 96
ph = 2*pi*np.arange(nphi)/nphi
X, PH = np.meshgrid(x, ph, indexing="ij")
ST = np.sqrt(1 - X**2)
surf = R*np.stack([ST*np.cos(PH), ST*np.sin(PH), X], axis=-1)
Kvec = K[:, None, None]*np.stack([-np.sin(PH), np.cos(PH), 0*PH], axis=-1)
area_w = (R**2*wx*2*pi/nphi)[:, None, None]


def sphere_field(P):
    sep = np.asarray(P) - surf
    r3 = np.linalg.norm(sep, axis=-1, keepdims=True)**3
    return alpha2*np.sum(area_w*np.cross(Kvec, sep)/r3, axis=(0, 1))


sig50 = n50*alpha2/(3*R)
chi50 = -n50*R**2/6
inner = [R*np.array(p) for p in [(0, 0, 0), (.5, 0, 0), (0, .2, .4), (.3, -.3, .2)]]
inner_sigma = []
for P in inner:
    Bind = sphere_field(P)
    inner_sigma.append(-Bind[2]/Bs)
    assert np.linalg.norm(Bind - np.array([0, 0, -sig50*Bs])) < 1e-3*sig50*Bs
P = R*np.array([1.2, 0.5, 1.5])
rP = np.linalg.norm(P)
mom = np.array([0, 0, chi50*Bs])
dipole = alpha2*(3*(mom @ P)*P/rP**2 - mom)/rP**3
assert np.linalg.norm(sphere_field(P) - dipole) < 2e-3*np.linalg.norm(dipole)


# ---------------- Hueckel-London response ----------------
def phases(xyz, b, origin=(0, 0, 0)):
    q = xyz - np.asarray(origin)
    return 0.5*np.cross(q[:, None], q[None]) @ b


def response(xyz, hop, n, b, origin=(0, 0, 0)):
    """chi_dia, chi_para, pair table of chi_para, currents j->i per field."""
    T = phases(xyz, b, origin)
    h0 = -hop
    H1, H2 = 1j*h0*T, -h0*T**2
    e, C = np.linalg.eigh(h0)
    o = n//2
    assert e[o] - e[o - 1] > 1e-3*t        # closed shell with a gap
    occ, emp = C[:, :o], C[:, o:]
    dia = -2*np.sum(occ*(H2 @ occ))
    W = emp.T @ H1 @ occ
    gap = e[o:, None] - e[None, :o]
    pairs = 4*np.abs(W)**2/gap
    half = -2*emp @ (W/gap) @ occ.T
    P1 = half + half.conj().T
    P0 = 2*occ @ occ.T
    cur = -2*np.imag(H1*P0.T + h0*P1.T)
    return dia, pairs.sum(), pairs, cur


def finite_field_chi(hop, n, b, B=1e-4):
    T = phases(pos, b)
    E = [2*np.linalg.eigvalsh(-hop*np.exp(1j*f*T))[:n//2].sum() for f in (B, 0, -B)]
    return -(E[0] - 2*E[1] + E[2])/B**2


def shielding_tensor(currents, P):
    """Biot-Savart sum over straight bonds; currents for fields x, y, z."""
    sig = np.zeros((3, 3))
    ii, jj = np.nonzero(np.triu(bonded))
    a, c = pos[jj] - P, pos[ii] - P
    la, lc = np.linalg.norm(a, axis=1), np.linalg.norm(c, axis=1)
    geo = np.cross(a, c)*((la + lc)/(la*lc*(la*lc + np.sum(a*c, axis=1))))[:, None]
    for k in range(3):
        sig[:, k] = -alpha2*(currents[k][ii, jj] @ geo)
    return sig


def face_pattern(group, b):
    M = np.zeros((60, 60))
    for f in group:
        normal = pos[f].mean(axis=0)
        normal = normal/np.linalg.norm(normal)
        for u, v in zip(f, f[1:] + f[:1]):
            M[v, u] += b @ normal
            M[u, v] -= b @ normal
    return M


hop = t*bonded.astype(float)
eps, orb = np.linalg.eigh(-hop)
b = np.array([0.3, -0.5, 0.8])
b /= np.linalg.norm(b)
b2 = np.array([0.0, 0.0, 1.0])
area5, area6 = 5*d**2/(4*tan(pi/5)), 3*sqrt(3)/2*d**2

# inversion parity of the h_u, t1u and t1g levels
partner = [int(np.argmin(np.linalg.norm(pos + p, axis=1))) for p in pos]


def parity(lo, hi):
    return np.trace(orb[:, lo:hi].T @ orb[partner, lo:hi])/(hi - lo)


assert abs(parity(25, 30) + 1) < 1e-8 and abs(parity(30, 33) + 1) < 1e-8
assert abs(parity(33, 36) - 1) < 1e-8

# benzene hexagon with the same bond length and hopping
ang = 2*pi*np.arange(6)/6
ring = d*np.stack([np.cos(ang), np.sin(ang), 0*ang], axis=1)
ring_hop = t*(np.abs(np.linalg.norm(ring[:, None] - ring[None], axis=2) - d) < 1e-6)
rd, rp, _, rcur = response(ring, ring_hop, 6, b2)
j_benz = rcur[1, 0]
assert j_benz < 0 and abs(j_benz*area6 - (rd + rp)) < 1e-8


def centre_sigma(chi):
    return -2*alpha2*chi/(R*h**2)


def analyse(hopping, n):
    dia, para, pairs, cur = response(pos, hopping, n, b)
    chi = dia + para
    assert abs(finite_field_chi(hopping, n, b) - chi) < 0.02
    assert abs(sum(response(pos, hopping, n, b2)[:2]) - chi) < 1e-7   # isotropy
    assert np.max(np.abs(cur.sum(axis=1))) < 1e-9                     # conservation
    shifted = response(pos, hopping, n, b, origin=(3.0, 1.0, 0.0))
    assert abs(shifted[0] + shifted[1] - chi) < 1e-7
    assert abs(shifted[0] - dia) > 1.0      # the split depends on the origin
    A = np.stack([face_pattern(pentagons, b).ravel(),
                  face_pattern(hexagons, b).ravel()], axis=1)
    j = np.linalg.lstsq(A, cur.ravel(), rcond=None)[0]
    assert np.max(np.abs(A @ j - cur.ravel())) < 1e-8
    assert abs((12*j[0]*area5 + 20*j[1]*area6)/3 - chi) < 1e-6
    currents = [response(pos, hopping, n, ax)[3] for ax in np.eye(3)]
    sig = shielding_tensor(currents, np.zeros(3))
    assert np.max(np.abs(sig - centre_sigma(chi)*np.eye(3))) < 1e-11
    return dict(dia=dia, para=para, chi=chi, pairs=pairs, j=j, currents=currents)


neutral, anion = analyse(hop, 60), analyse(hop, 66)
for n, res in ((60, neutral), (66, anion)):
    E_pi = 2*eps[:n//2].sum()
    assert abs(res["dia"] - E_pi*d**2*h**2/12) < 1e-7
assert anion["chi"] < 0 and abs(neutral["chi"]) < 0.5*abs(anion["chi"])

hu_t1u = neutral["pairs"][0:3, 25:30].sum()      # mixing blocked in the anion
t1u_up = anion["pairs"][:, 30:33].sum()          # mixing opened in the anion
t1u_t1g = anion["pairs"][0:3, 30:33].sum()
assert t1u_t1g < 1e-10 and hu_t1u > t1u_up

# two electrons: the cage follows the sphere with band mass m*
mstar = 2/(3*t*d**2)
dia2, para2 = response(pos, hop, 2, b)[:2]
chi2_sphere = -2*h**2/(6*mstar)
assert abs((dia2 + para2)/chi2_sphere - 1) < 0.02

# departure from uniform shielding along a fivefold axis
axis5 = pos[pentagons[0]].mean(axis=0)
axis5 /= np.linalg.norm(axis5)
sig0 = shielding_tensor(anion["currents"], np.zeros(3))
dev = [shielding_tensor(anion["currents"], r*axis5) - sig0 for r in (0.4, 0.8)]
p_tensor = log2(np.linalg.norm(dev[1])/np.linalg.norm(dev[0]))
p_iso = log2(abs(np.trace(dev[1])/np.trace(dev[0])))
assert abs(p_tensor - 4) < 0.3 and abs(p_iso - 6) < 0.3
sig3 = shielding_tensor(anion["currents"], 3.0*axis5)

hop_alt = hop.copy()
for f in pentagons:
    for u, v in zip(f, f[1:] + f[:1]):
        hop_alt[u, v] = hop_alt[v, u] = 0.9*t
neutral_alt, anion_alt = analyse(hop_alt, 60), analyse(hop_alt, 66)

# ---------------- printed results ----------------
print(f"bond length d = {d:.2f} bohr; hopping t = {t:.3f} hartree")
print(f"cage radius R = {R:.4f} bohr; midpoint radius h = {h:.4f} bohr")
print(f"alpha^2 = {alpha2:.6e}; 1 a.u. of chi = {chi_si:.5e} J/T^2")
print("SPHERE, 50 electrons, radius R")
print(f"chi = {chi50:.2f} a.u. = {chi50*chi_si:.3e} J/T^2")
print(f"sigma from formula = {sig50*1e6:.2f} ppm")
print("sigma integrated at 4 inner points (ppm):",
      " ".join(f"{s*1e6:.2f}" for s in inner_sigma))
print(f"open shell, 4 electrons: -[E(B)-E(0)]/B = {open_moment:.4f} a.u. at B = {Bs} a.u.")
print("FILLINGS: n, London chi (a.u.), London sigma (ppm), sphere chi, sphere sigma")
for n in (2, 8, 18, 32, 50, 60, 66, 72):
    c = sum(response(pos, hop, n, b)[:2])
    line = f"{n:3d} {c:9.2f} {centre_sigma(c)*1e6:9.2f}"
    if n in [2*(N + 1)**2 for N in range(6)]:
        line += f" {-n*R**2/6:9.2f} {n*alpha2/(3*R)*1e6:9.2f}"
    else:
        line += "   no closed sphere shell"
    print(line)
print(f"band mass m* = {mstar:.4f} electron masses")
print(f"n=2: London chi = {dia2 + para2:.3f} a.u.; m* sphere of radius h = {chi2_sphere:.3f} a.u.")
print("LEVELS (units of t): h_u, t1u, t1g =",
      " ".join(f"{eps[k]/t:.4f}" for k in (25, 30, 33)))
for name, n, res in (("C60", 60, neutral), ("C60 6-", 66, anion)):
    print(f"{name}: E_pi = {2*eps[:n//2].sum():.4f} hartree")
    print(f"{name}: chi_dia = {res['dia']:.2f}, chi_para = {res['para']:.2f} a.u.")
    print(f"{name}: chi = {res['chi']:.2f} a.u. = {res['chi']*chi_si:.3e} J/T^2")
    print(f"{name}: sigma(centre) = {centre_sigma(res['chi'])*1e6:.2f} ppm")
    print(f"{name}: face currents / benzene: pentagon {res['j'][0]/j_benz:.3f},"
          f" hexagon {res['j'][1]/j_benz:.3f}")
print(f"benzene current per field = {j_benz:.4f} a.u. (negative = diamagnetic)")
print(f"h_u-t1u mixing in C60 = {hu_t1u:.2f} a.u.")
print(f"t1u to all empty levels in C60 6- = {t1u_up:.2f} a.u.")
print(f"C60 6- nonuniformity exponents: tensor {p_tensor:.3f}, isotropic {p_iso:.3f}")
print(f"C60 6- at 3 bohr on fivefold axis: isotropic sigma = {np.trace(sig3)/3*1e6:.3f} ppm")
print(f"  component along that axis = {axis5 @ sig3 @ axis5*1e6:.3f} ppm")
print("ALTERNATION: pentagon bonds 0.9 t, other bonds t")
for name, res in (("C60", neutral_alt), ("C60 6-", anion_alt)):
    print(f"{name}: chi = {res['chi']:.2f} a.u.; sigma = {centre_sigma(res['chi'])*1e6:.2f} ppm")
print("done: every assertion held")
```

Output:

```
bond length d = 2.70 bohr; hopping t = 0.100 hartree
cage radius R = 6.6907 bohr; midpoint radius h = 6.5530 bohr
alpha^2 = 5.325135e-05; 1 a.u. of chi = 7.89104e-29 J/T^2
SPHERE, 50 electrons, radius R
chi = -373.04 a.u. = -2.944e-26 J/T^2
sigma from formula = 132.65 ppm
sigma integrated at 4 inner points (ppm): 132.65 132.65 132.65 132.65
open shell, 4 electrons: -[E(B)-E(0)]/B = 0.9836 a.u. at B = 0.001 a.u.
FILLINGS: n, London chi (a.u.), London sigma (ppm), sphere chi, sphere sigma
  2    -15.60      5.78    -14.92      5.31
  8    -58.33     21.62    -59.69     21.22
 18   -112.84     41.83   -134.29     47.75
 32   -165.39     61.31   -238.75     84.90
 50   -156.93     58.17   -373.04    132.65
 60      1.65     -0.61   no closed sphere shell
 66   -102.70     38.07   no closed sphere shell
 72     -5.45      2.02   -537.18    191.02
band mass m* = 0.9145 electron masses
n=2: London chi = -15.602 a.u.; m* sphere of radius h = -15.652 a.u.
LEVELS (units of t): h_u, t1u, t1g = -0.6180 0.1386 0.3820
C60: E_pi = -9.3162 hartree
C60: chi_dia = -243.03, chi_para = 244.69 a.u.
C60: chi = 1.65 a.u. = 1.306e-28 J/T^2
C60: sigma(centre) = -0.61 ppm
C60: face currents / benzene: pentagon -0.858, hexagon 0.310
C60 6-: E_pi = -9.2330 hartree
C60 6-: chi_dia = -240.87, chi_para = 138.16 a.u.
C60 6-: chi = -102.70 a.u. = -8.104e-27 J/T^2
C60 6-: sigma(centre) = 38.07 ppm
C60 6-: face currents / benzene: pentagon 1.345, hexagon 1.398
benzene current per field = -0.4209 a.u. (negative = diamagnetic)
h_u-t1u mixing in C60 = 129.45 a.u.
t1u to all empty levels in C60 6- = 23.05 a.u.
C60 6- nonuniformity exponents: tensor 3.995, isotropic 5.999
C60 6- at 3 bohr on fivefold axis: isotropic sigma = 38.131 ppm
  component along that axis = 37.655 ppm
ALTERNATION: pentagon bonds 0.9 t, other bonds t
C60: chi = -9.19 a.u.; sigma = 3.41 ppm
C60 6-: chi = -96.69 a.u.; sigma = 35.84 ppm
done: every assertion held
```
